**Pinning of a gap level by a strong site potential**

A potential U on one site of a gapped host produces a gap level that tends, for large |U|, to a zero of the host local Green function G(E), provided that such a zero lies inside the gap. For a chain with alternating hoppings v and w and equal site energies the zero is at midgap, and E_gap = −sgn(U)[√(U²+4M²) − √(U²+4m²)]/2, where M and m are the larger and the smaller hopping. The program asserts that this formula, the outer level and the weight on the defect site agree with diagonalized rings of 400 cells, and that the closed form of G agrees with a sum over the Brillouin zone. It also asserts that the limiting level is that of the host with the site removed, and that G remains odd in energy when the bonds are random. Unequal site energies and second-neighbour hopping move the zero away from midgap, and with equal hoppings and unequal site energies a repulsive defect on the higher-energy site is found to have no gap level. For hoppings of 2.9 and 2.1 eV, the output shows the level at −0.194 eV for U = 20 eV and at −0.040 eV for U = 100 eV. It also sizes effects outside the model: an assumed site repulsion of 4 eV gives, to first order, a charging energy of 1.14 eV, which is 0.71 of the gap calculated without repulsion.

## Check in Python

```python
# Result under test: a site potential U on one site of a gapped host gives a
# gap level that tends, for |U| -> infinity, to a zero of the host local Green
# function G(E), if G has a zero inside the gap. For a chain with alternating
# hoppings v, w and equal site energies the zero is midgap, and
#   E_gap = -sgn(U) [sqrt(U^2+4M^2) - sqrt(U^2+4m^2)] / 2,
# where M and m are the larger and the smaller of v and w.
# Energies are in eV. Even sites are sublattice A, odd sites sublattice B.
# The defect is site 0; bond i joins site i to site i+1 on a closed ring.
import numpy as np
from scipy.optimize import brentq
from scipy.constants import k as k_boltzmann, e as e_charge

v, w = 2.9, 2.1            # strong and weak hopping, eV
cell_nm = 0.25             # length of one two-site cell, nm
cells = 400
M, m = max(v, w), min(v, w)
half_gap = M - m
ratio = w / v


def ring(bonds, stagger=0.0, second=0.0):
    """Host ring: site energies +stagger (A), -stagger (B)."""
    size = len(bonds)
    i = np.arange(size)
    h = np.diag(stagger * (-1.0) ** i)
    for step, hop in ((1, bonds), (2, second)):
        j = (i + step) % size
        h[i, j] += hop
        h[j, i] += hop
    return h


def add_defect(host, potential, tail=0.0):
    h = host.copy()
    h[0, 0] += potential
    h[1, 1] += tail
    h[-1, -1] += tail
    return h


def only_level(h, low, high):
    """The single eigenvalue strictly between two band edges."""
    e = np.linalg.eigvalsh(h)
    inside = e[(e > low + 1e-6) & (e < high - 1e-6)]
    assert len(inside) == 1, inside
    return inside[0]


def nearest_zero(h):
    e, states = np.linalg.eigh(h)
    n = np.argmin(abs(e))
    return e[n], states[:, n]


def green_closed(energy):
    root = np.sqrt(((v + w)**2 - energy**2) * ((v - w)**2 - energy**2))
    return (-energy if abs(energy) < half_gap else energy) / root


k_grid = 2 * np.pi * np.arange(6000) / 6000
f_squared = v**2 + w**2 + 2 * v * w * np.cos(k_grid)


def green_quadrature(energy, stagger=0.0, second=0.0):
    x = energy - 2 * second * np.cos(k_grid)
    return np.mean((x + stagger) / (x**2 - stagger**2 - f_squared))


def gap_formula(u):
    return -np.sign(u) * (np.hypot(u, 2 * M) - np.hypot(u, 2 * m)) / 2


def outer_formula(u):
    return np.sign(u) * (np.hypot(u, 2 * M) + np.hypot(u, 2 * m)) / 2


def weight_formula(u):
    return abs(u) / 2 * (1 / np.hypot(u, 2 * m) - 1 / np.hypot(u, 2 * M))


# Closed Green function against the Brillouin-zone integral
for energy in (-0.7, -0.2, 0.4, 5.5, -8.0):
    assert abs(green_closed(energy) - green_quadrature(energy)) < 1e-9

bonds = np.tile([v, w], cells)
host = ring(bonds)

# Gap level, outer level and site weight against diagonalization
table = []
for u in (1.0, 5.0, 20.0, 100.0, -5.0, -20.0):
    e, states = np.linalg.eigh(add_defect(host, u))
    inside = np.where(abs(e) < half_gap - 1e-6)[0]
    assert len(inside) == 1
    n = inside[0]
    outer = e[-1] if u > 0 else e[0]
    site_weight = states[0, n]**2
    assert abs(e[n] - gap_formula(u)) < 1e-7
    assert abs(outer - outer_formula(u)) < 1e-7
    assert abs(site_weight - weight_formula(u)) < 1e-6
    slope = (green_quadrature(e[n] + 1e-5)
             - green_quadrature(e[n] - 1e-5)) / 2e-5
    assert abs(site_weight * (-slope) * u**2 - 1) < 1e-4
    table.append((u, e[n], outer, site_weight))

# Approach to midgap for very large potential
u_big = 2000.0
big_level = only_level(add_defect(host, u_big), -half_gap, half_gap)
assert abs(big_level * u_big + M**2 - m**2) < 1e-3

# Odd Green function survives random bonds when site energies are equal
rng = np.random.default_rng(4)
random_host = ring(bonds + rng.uniform(-0.1, 0.1, 2 * cells))
unit = np.eye(2 * cells)


def green_random(energy):
    return np.linalg.solve(energy * unit - random_host, unit[0])[0]


assert abs(green_random(0.0)) < 1e-10
assert abs(green_random(0.3) + green_random(-0.3)) < 1e-10
assert abs(green_random(0.3)) > 1e-3

# Removed site: state on B, beside the lost strong bond
vacancy = host[1:, 1:]
vac_level, vac_state = nearest_zero(vacancy)
assert abs(vac_level) < 1e-10
assert abs(vac_state[0]**2 - (1 - ratio**2)) < 1e-9
assert abs(vac_state[2] / vac_state[0] + ratio) < 1e-9
assert np.sum(vac_state[1::2]**2) < 1e-12
vac_ipr = np.sum(vac_state**4)
assert abs(vac_ipr - (v**2 - w**2) / (v**2 + w**2)) < 1e-9
decay_nm = cell_nm / np.log(v / w)

# Side weights at finite U, and their exchange when v and w are exchanged
u_ref = 20.0
ref_level, ref_state = nearest_zero(add_defect(host, u_ref))
right_weight = np.sum(ref_state[1:cells]**2)
swap_level, swap_state = nearest_zero(
    add_defect(ring(np.tile([w, v], cells)), u_ref))
assert abs(swap_level - ref_level) < 1e-9
assert abs(np.sum(swap_state[cells + 1:]**2) - right_weight) < 1e-8
assert right_weight > 0.9

# Unequal site energies: the zero moves to the other sublattice energy
stagger = 0.3
edge = np.hypot(stagger, half_gap)
stagger_zero = brentq(lambda x: green_quadrature(x, stagger),
                      -edge + 1e-3, edge - 1e-3)
stagger_vac = only_level(ring(bonds, stagger)[1:, 1:], -edge, edge)
assert abs(stagger_zero + stagger) < 1e-9
assert abs(stagger_vac - stagger_zero) < 1e-9

# No zero inside the gap: equal hoppings with unequal site energies
plain = ring(np.full(2 * cells, (v + w) / 2), stagger)
e_plain = np.linalg.eigvalsh(add_defect(plain, 50.0))
repulsive_count = int(np.sum(abs(e_plain) < stagger - 1e-6))
assert repulsive_count == 0
edge_levels = [only_level(add_defect(plain, u), -stagger, stagger)
               for u in (-20.0, -50.0)]
assert -stagger < edge_levels[1] < edge_levels[0]
assert edge_levels[1] + stagger < 0.01

# Second-neighbour hopping: general theorem on a host without the symmetry
second = 0.1
bands = 2 * second * np.cos(k_grid)
low = np.max(bands - np.sqrt(f_squared))
high = np.min(bands + np.sqrt(f_squared))
middle = (low + high) / 2


def green_second(energy):
    return green_quadrature(energy, 0.0, second)


samples = [green_second(x) for x in np.linspace(low + .02, high - .02, 40)]
assert np.all(np.diff(samples) < 0)
second_zero = brentq(green_second, low + 1e-3, high - 1e-3)
second_host = ring(bonds, 0.0, second)
second_vac = only_level(second_host[1:, 1:], low, high)
assert abs(second_vac - second_zero) < 1e-8
second_big = only_level(add_defect(second_host, u_big), low, high)
slope = (green_second(second_zero + 1e-4)
         - green_second(second_zero - 1e-4)) / 2e-4
assert abs((second_big - second_zero) * u_big * slope - 1) < 0.01

# Potential tail on the two neighbours
tail = 0.5
tail_level, _ = nearest_zero(add_defect(host, u_ref, tail))
small = 1e-3
probe = vacancy.copy()
probe[0, 0] += small
probe[-1, -1] += small
assert abs(nearest_zero(probe)[0] / small - (1 - ratio**2)) < 2e-3

# Defect bonds scaled by a factor: same limit, offset scaled by its square
scale = 0.8
scaled_bonds = bonds.copy()
scaled_bonds[[0, -1]] *= scale
scaled_host = ring(scaled_bonds)
scaled_big, _ = nearest_zero(add_defect(scaled_host, u_big))
assert abs(scaled_big * u_big + scale**2 * (M**2 - m**2)) < 1e-2
scaled_level, _ = nearest_zero(add_defect(scaled_host, u_ref))

# Bond pattern exchanged between the defect and a wall ten cells away
wall_cells = 10
wall_bonds = bonds.copy()
count = 2 * wall_cells + 1
wall_bonds[:count] = v + w - wall_bonds[:count]
wall_level, wall_state = nearest_zero(add_defect(ring(wall_bonds), u_ref))
wall_peak = int(np.argmax(wall_state**2))
assert wall_peak == 2 * wall_cells + 1
assert abs(wall_level) < 1e-3

# First-order charging energy from site repulsion, and temperature
repulsion = 4.0
ref_ipr = np.sum(ref_state**4)
charging = repulsion * ref_ipr
kt = k_boltzmann * 300 / e_charge
u_thermal = 1 / green_closed(-kt)
assert abs(gap_formula(u_thermal) + kt) < 1e-9

print(f"strong hopping v = {v:.2f} eV, weak hopping w = {w:.2f} eV")
print(f"cell length = {cell_nm:.2f} nm; ring of {cells} cells")
print(f"gap = {2 * half_gap:.3f} eV; outer band edge = {v + w:.3f} eV")
print(f"M^2 - m^2 = {M**2 - m**2:.3f} eV^2")
print(f"G at E = -0.2 eV: {green_closed(-0.2):.5f} 1/eV")
print("Diagonalized ring: U, gap level, outer level (eV), site weight")
for u, inner, outer, site_weight in table:
    print(f"  {u:8.1f} {inner:10.5f} {outer:11.5f} {site_weight:10.6f}")
print(f"large-U estimate at U = {u_ref:.0f} eV: "
      f"{-(M**2 - m**2) / u_ref:.5f} eV")
print(f"level at U = {u_big:.0f} eV: {big_level:.6f} eV")
print("Site removed (vacancy limit)")
print(f"  amplitude ratio per cell = {-ratio:.4f}")
print(f"  weight on strong-bond partner = {vac_state[0]**2:.4f}")
print(f"  amplitude decay length = {decay_nm:.3f} nm")
print(f"  sum of squared site weights = {vac_ipr:.4f}")
print(f"U = {u_ref:.0f} eV: weight on strong-bond side = {right_weight:.4f}")
print(f"Site energies +/-{stagger:.2f} eV: half gap = {edge:.4f} eV")
print(f"  zero of G on the upper-energy site = {stagger_zero:.4f} eV")
print(f"Equal hoppings {(v + w) / 2:.2f} eV, site energies "
      f"+/-{stagger:.2f} eV")
print(f"  gap levels at U = +50 eV: {repulsive_count}")
print(f"  level at U = -20 eV: {edge_levels[0]:.5f} eV")
print(f"  level at U = -50 eV: {edge_levels[1]:.5f} eV")
print(f"Second-neighbour hopping {second:.2f} eV")
print(f"  gap from {low:.4f} to {high:.4f} eV, middle {middle:.4f} eV")
print(f"  pinned level = {second_zero:.4f} eV")
print(f"  offset from midgap = {second_zero - middle:.4f} eV")
print(f"Neglected effects at U = {u_ref:.0f} eV")
print(f"  level with {tail:.2f} eV on both neighbours = {tail_level:.4f} eV")
print(f"  shift due to this tail = {tail_level - ref_level:.4f} eV")
print(f"  level with defect bonds times {scale:.2f} = {scaled_level:.4f} eV")
print(f"  level with wall {wall_cells} cells away = {wall_level:.3e} eV")
print(f"  length of these cells = {wall_cells * cell_nm:.2f} nm")
print(f"  assumed site repulsion = {repulsion:.2f} eV")
print(f"  sum of squared site weights = {ref_ipr:.4f}")
print(f"  charging energy = {charging:.3f} eV")
print(f"  charging energy / gap = {charging / (2 * half_gap):.3f}")
print(f"kT at 300 K = {kt:.5f} eV")
print(f"U that brings the level within kT of midgap = {u_thermal:.1f} eV")
print("every check passed")
```

Printed output:

```
strong hopping v = 2.90 eV, weak hopping w = 2.10 eV
cell length = 0.25 nm; ring of 400 cells
gap = 1.600 eV; outer band edge = 5.000 eV
M^2 - m^2 = 4.000 eV^2
G at E = -0.2 eV: 0.05168 1/eV
Diagonalized ring: U, gap level, outer level (eV), site weight
       1.0   -0.78408     5.10149   0.030857
       5.0   -0.56387     7.09380   0.056383
      20.0   -0.19389    20.63013   0.009112
     100.0   -0.03995   100.12811   0.000398
      -5.0    0.56387    -7.09380   0.056383
     -20.0    0.19389   -20.63013   0.009112
large-U estimate at U = 20 eV: -0.20000 eV
level at U = 2000 eV: -0.002000 eV
Site removed (vacancy limit)
  amplitude ratio per cell = -0.7241
  weight on strong-bond partner = 0.4756
  amplitude decay length = 0.775 nm
  sum of squared site weights = 0.3120
U = 20 eV: weight on strong-bond side = 0.9802
Site energies +/-0.30 eV: half gap = 0.8544 eV
  zero of G on the upper-energy site = -0.3000 eV
Equal hoppings 2.50 eV, site energies +/-0.30 eV
  gap levels at U = +50 eV: 0
  level at U = -20 eV: -0.26468 eV
  level at U = -50 eV: -0.29406 eV
Second-neighbour hopping 0.10 eV
  gap from -1.0000 to 0.6000 eV, middle -0.2000 eV
  pinned level = -0.1448 eV
  offset from midgap = 0.0552 eV
Neglected effects at U = 20 eV
  level with 0.50 eV on both neighbours = 0.0370 eV
  shift due to this tail = 0.2309 eV
  level with defect bonds times 0.80 = -0.1261 eV
  level with wall 10 cells away = -1.082e-04 eV
  length of these cells = 2.50 nm
  assumed site repulsion = 4.00 eV
  sum of squared site weights = 0.2854
  charging energy = 1.142 eV
  charging energy / gap = 0.714
kT at 300 K = 0.02585 eV
U that brings the level within kT of midgap = 154.6 eV
every check passed
```
